\section*{Linear-in-k spin splitting of the conduction band in wurtzite crystals, part 1}

(Sections cited here and not found follow in the second part.)

\section{Part I: What the symmetry of wurtzite allows}

\subsection{The form of the answer}

An electron near the bottom of the conduction band is described by its wavevector $\mathbf k$ and its spin, represented by the Pauli matrices $\boldsymbol\sigma$. A wurtzite crystal supplies one more vector, its polar axis $\hat{\mathbf z}$, which has a definite sense: the crystal looks different when it is turned upside down. A spin splitting linear in $\mathbf k$ must come from a scalar that contains $\mathbf k$ once and $\boldsymbol\sigma$ once.

Under inversion $\mathbf k$ and $\hat{\mathbf z}$ change sign, whereas $\boldsymbol\sigma$, an axial vector, does not. The product $\mathbf k\cdot\boldsymbol\sigma$ is therefore a pseudoscalar, and so is $(\hat{\mathbf z}\cdot\mathbf k)(\hat{\mathbf z}\cdot\boldsymbol\sigma)$. Both change sign under a mirror reflection that the crystal possesses. The triple product $\hat{\mathbf z}\cdot(\mathbf k\times\boldsymbol\sigma)$ is a true scalar. Under time reversal both $\mathbf k$ and $\boldsymbol\sigma$ change sign, so the product survives that operation too. This suggests
\begin{equation}
H_1=\alpha\,\hat{\mathbf z}\cdot(\mathbf k\times\boldsymbol\sigma)
=\alpha\,(k_x\sigma_y-k_y\sigma_x),
\label{eq:H1}
\end{equation}
where $\alpha$ is an energy times a length. No external field appears, because the crystal provides the direction $\hat{\mathbf z}$ by itself.

The argument treats the crystal as if it had full rotational symmetry about $z$. The real crystal has a sixfold axis and six vertical mirror planes, the point group $C_{6v}$. The sections below show that this lower symmetry admits no further linear term.

\subsection{The Hamiltonian near the zone centre}

We use one-electron theory for a perfect, non-magnetic crystal. With free-electron mass $m_0$ and lattice-periodic potential $V(\mathbf r)$,
\begin{equation}
\mathcal H=\frac{p^2}{2m_0}+V+\frac{\hbar}{4m_0^2c^2}(\nabla V\times\mathbf p)\cdot\boldsymbol\sigma .
\end{equation}
A Bloch state is $e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r)$ with $u_{\mathbf k}$ periodic. The operator that acts on $u_{\mathbf k}$ is $\mathcal H(\mathbf k)=e^{-i\mathbf k\cdot\mathbf r}\mathcal H e^{i\mathbf k\cdot\mathbf r}$. The exponentials replace $\mathbf p$ by $\mathbf p+\hbar\mathbf k$, and with $(\nabla V\times\mathbf k)\cdot\boldsymbol\sigma=\mathbf k\cdot(\boldsymbol\sigma\times\nabla V)$ we obtain
\begin{equation}
\mathcal H(\mathbf k)=\mathcal H+\frac{\hbar}{m_0}\mathbf k\cdot\boldsymbol\pi+\frac{\hbar^2k^2}{2m_0},
\qquad
\boldsymbol\pi=\mathbf p+\frac{\hbar}{4m_0c^2}\,\boldsymbol\sigma\times\nabla V .
\label{eq:kp}
\end{equation}

Wurtzite has a screw axis, so some of its symmetry operations combine a rotation or reflection $R$ with a translation $\boldsymbol\tau$ by half a lattice period along $z$. Let $O_g$ be the operator of such an operation, including its action on spin. It commutes with $\mathcal H$, and
\begin{equation}
O_g e^{i\mathbf k\cdot\mathbf r}O_g^{-1}
=e^{i\mathbf k\cdot R^{-1}(\mathbf r-\boldsymbol\tau)}
=e^{i(R\mathbf k)\cdot\mathbf r}\,e^{-i(R\mathbf k)\cdot\boldsymbol\tau}.
\end{equation}
The last factor is a number. It cancels against its conjugate from $e^{-i\mathbf k\cdot\mathbf r}$, which leaves
\begin{equation}
O_g\mathcal H(\mathbf k)O_g^{-1}=\mathcal H(R\mathbf k).
\label{eq:cov}
\end{equation}
A full lattice translation acts as unity on periodic functions. The screw axis therefore behaves near the zone centre like an ordinary sixfold axis.

\subsection{The conduction doublet}

Without spin-orbit coupling the conduction-band minimum of the usual wurtzite nitrides at $\mathbf k=0$ is a single orbital $|c\rangle$ that is unchanged by every operation of $C_{6v}$. This is the representation $\Gamma_1$. We assume this case. With spin there are two states, $|c\rangle|{\uparrow}\rangle$ and $|c\rangle|{\downarrow}\rangle$, on which a symmetry operation acts as the spin matrix $U(g)$ alone.

Spin-orbit coupling mixes other orbitals into the two states. To keep the simple transformation law, project $|c\rangle|{\uparrow}\rangle$ and $|c\rangle|{\downarrow}\rangle$ onto the true doublet at $\mathbf k=0$ and make the results orthonormal. The projector commutes with all $O_g$ and with time reversal, so the new pair transforms as the old one did. The construction needs a nonzero overlap between the two pairs, which weak spin-orbit coupling ensures. From here on $\boldsymbol\sigma$ acts in this pair.

Time reversal is $\Theta=-i\sigma_yK$, with $K$ complex conjugation, and $\Theta^2=-1$. A state and its time-reversed partner are then orthogonal, so the doublet at $\mathbf k=0$ remains degenerate. The linear spin splitting grows from zero as $\mathbf k$ leaves the zone centre.

To first order in $\mathbf k$, degenerate perturbation theory requires the matrix of $(\hbar/m_0)\mathbf k\cdot\boldsymbol\pi$ within the doublet. Any Hermitian $2\times2$ matrix is a real combination of the unit matrix and the three Pauli matrices, so
\begin{equation}
H_1(\mathbf k)=\sum_i a_ik_i+\sum_{ij}C_{ij}k_i\sigma_j ,
\label{eq:general}
\end{equation}
with twelve real coefficients.

\subsection{Time reversal}

Time reversal turns $\mathbf k$ into $-\mathbf k$, hence $\Theta H_1(\mathbf k)\Theta^{-1}=H_1(-\mathbf k)$, or
\begin{equation}
\sigma_yH_1^*(\mathbf k)\sigma_y=H_1(-\mathbf k).
\end{equation}
Since $\sigma_y\sigma_j^*\sigma_y=-\sigma_j$ for each $j$, inserting Eq.~\eqref{eq:general} gives
\begin{equation}
\sum_i a_ik_i-\sum_{ij}C_{ij}k_i\sigma_j
=-\sum_i a_ik_i-\sum_{ij}C_{ij}k_i\sigma_j .
\end{equation}
Therefore $a_i=0$, and the nine coefficients $C_{ij}$ are unrestricted. The step matters: $C_{6v}$ alone would permit a spin-independent term $a_zk_z$.

\subsection{Rotations and reflections}

A wavevector transforms with the matrix $R$. Spin, being axial, transforms with $(\det R)R$:
\begin{equation}
U\sigma_jU^\dagger=\det R\sum_l R_{lj}\sigma_l .
\end{equation}
Equation~\eqref{eq:cov} requires $UH_1(\mathbf k)U^\dagger=H_1(R\mathbf k)$. In matrix notation this reads
\begin{equation}
(\det R)\,\mathbf k^{T}CR^{T}\boldsymbol\sigma=\mathbf k^{T}R^{T}C\boldsymbol\sigma .
\end{equation}
It holds for all $\mathbf k$, so the matrices between $\mathbf k^T$ and $\boldsymbol\sigma$ are equal. Multiplying from the left by $R$ and using $RR^T=1$, we find
\begin{equation}
C=(\det R)\,RCR^{T}.
\label{eq:C}
\end{equation}

First take a rotation about $z$ by an angle $\varphi$ that is neither $0$ nor $\pi$. Write its in-plane part as $r=\cos\varphi+J\sin\varphi$, with
\begin{equation}
J=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad
C=\begin{pmatrix}A&\mathbf b\\ \mathbf d^T&e\end{pmatrix}.
\end{equation}
Equation~\eqref{eq:C} gives $r\mathbf b=\mathbf b$ and $r\mathbf d=\mathbf d$. The rotation leaves no nonzero in-plane vector fixed, so $\mathbf b=\mathbf d=0$. The remaining condition $rAr^T=A$ means $AJ=JA$. For a general $A$ the two products are
\begin{equation}
A=\begin{pmatrix}p&q\\s&t\end{pmatrix}:\quad
AJ=\begin{pmatrix}q&-p\\t&-s\end{pmatrix},\quad
JA=\begin{pmatrix}-s&-t\\p&q\end{pmatrix}.
\end{equation}
They agree when $s=-q$ and $t=p$. Three terms remain:
\begin{equation}
H_1=p(k_x\sigma_x+k_y\sigma_y)+q(k_x\sigma_y-k_y\sigma_x)+e\,k_z\sigma_z .
\end{equation}

Now take the vertical mirror $x\to-x$, for which $R=\mathrm{diag}(-1,1,1)$ and $\det R=-1$. Equation~\eqref{eq:C} becomes $C_{ij}=-R_{ii}R_{jj}C_{ij}$. For equal indices it says $C_{ii}=-C_{ii}$, so $p=e=0$. For $C_{xy}$ and $C_{yx}$ the two minus signs cancel and $q$ survives. With $q=\alpha$ this is Eq.~\eqref{eq:H1}.

\subsection{Which symmetries matter}

The same condition shows what happens in other surroundings.

\emph{Inversion.} Here $R=-1$ and $\det R=-1$, so $C=-C=0$. Together with time reversal, inversion makes every band twofold degenerate at every $\mathbf k$: the combined operation returns $\mathbf k$ to itself and pairs orthogonal states.

\emph{A horizontal mirror.} With $R=\mathrm{diag}(1,1,-1)$ one finds $C_{xy}=-C_{xy}$. The term in Eq.~\eqref{eq:H1} vanishes even if the crystal lacks an inversion centre. This mirror alone still allows $C_{xz}$, $C_{yz}$, $C_{zx}$ and $C_{zy}$; a rotation axis along $z$ removes these as well. A polar axis is what the term in Eq.~\eqref{eq:H1} needs.

\emph{One flat (0001) interface.} The interface destroys the translation along $z$, and with it the screw axis. A threefold axis and three vertical mirrors remain, the group $C_{3v}$. The rotation argument used an angle other than $0$ or $\pi$, so it holds for $2\pi/3$ as well, and the form of Eq.~\eqref{eq:H1} is unchanged. The value of $\alpha$ may change.

\emph{In-plane strain.} Equal strain along all in-plane directions, as in coherent growth on a (0001) hexagonal substrate, keeps the sixfold symmetry. A strain that differs along $x$ and $y$ can leave only the two mirrors $x\to-x$ and $y\to-y$. Then $C_{xy}$ and $C_{yx}$ are independent and the splitting depends on direction.

Turning the crystal upside down by inversion reverses $\mathbf k$ but not $\boldsymbol\sigma$. The coefficient $\alpha$ therefore has opposite signs for the two polarities when the axes in space are held fixed.

\subsection{The cubic terms}

Let $k_\pm=k_x\pm ik_y$ and $\sigma_\pm=\sigma_x\pm i\sigma_y$. A rotation by $\pi/3$ multiplies $k_+^mk_-^n k_z^l$ by $e^{i(m-n)\pi/3}$ and $\sigma_\pm$ by $e^{\pm i\pi/3}$. At third order $m+n+l=3$, and time reversal again demands one Pauli matrix.

A factor $\sigma_z$ needs $m=n$, which leaves $k_z^3\sigma_z$ and $k_+k_-k_z\sigma_z$. A vertical mirror reverses $\sigma_z$ but neither polynomial, so both are forbidden. A factor $\sigma_-$ needs $m-n=1$, which leaves $k_+k_z^2\sigma_-$ and $k_+^2k_-\sigma_-$. Each is $k_+\sigma_-$ times an invariant factor, and the mirror selects the combination found before. With $k_\parallel^2=k_x^2+k_y^2$, the result through third order is
\begin{equation}
H_{\rm spin}=\left[\alpha+\gamma\,(b\,k_z^2-k_\parallel^2)\right](k_x\sigma_y-k_y\sigma_x),
\label{eq:cubic}
\end{equation}
where $\gamma$ and $\gamma b$ are two independent material coefficients. This count holds for $C_{6v}$. At a flat interface, with $C_{3v}$, further cubic terms are allowed, among them $(k_+^3+k_-^3)\sigma_z$, which tilts the spin out of the plane.

For $\mathbf k$ along $z$ a general spin term is $\mathbf f(k_z)\cdot\boldsymbol\sigma$. Rotation about $z$ requires $\mathbf f$ to lie along $z$, and the vertical mirror then removes it. There is no splitting on this line, whatever the power of $k_z$.

\subsection{Energies and spins}

For motion in the plane, take an isotropic effective mass $m^*$ and measure energy from the zone-centre level. To leading order,
\begin{equation}
H=\frac{\hbar^2k_\parallel^2}{2m^*}+\mathbf B\cdot\boldsymbol\sigma,\qquad
\mathbf B=\alpha(-k_y,k_x,0)=\alpha\,\hat{\mathbf z}\times\mathbf k .
\end{equation}
Since $(\mathbf B\cdot\boldsymbol\sigma)^2=B^2$, the eigenvalues of the spin term are $\pm B=\pm|\alpha|k_\parallel$, and
\begin{equation}
E_\pm=\frac{\hbar^2k_\parallel^2}{2m^*}\pm|\alpha|k_\parallel,\qquad
E_+-E_-=2|\alpha|k_\parallel .
\label{eq:split}
\end{equation}
The spin in the upper branch is parallel to $\mathbf B$, and in the lower branch antiparallel. It lies in the plane at right angles to $\mathbf k$. States at $\mathbf k$ and $-\mathbf k$ on one branch have equal energy and opposite spin, so the equilibrium gas has no net spin.

Let $q_\alpha=m^*|\alpha|/\hbar^2$. Completing the square gives
\begin{equation}
E_-=\frac{\hbar^2}{2m^*}\left[(k_\parallel-q_\alpha)^2-q_\alpha^2\right].
\end{equation}
The lowest energy therefore lies on a ring of radius $q_\alpha$, at a depth $\hbar^2q_\alpha^2/2m^*$ below the crossing.

For a Fermi energy $\mu>0$, setting $E_\pm=\mu$ gives
\begin{equation}
k_\pm^F=S\mp q_\alpha,\qquad S=\sqrt{q_\alpha^2+2m^*\mu/\hbar^2}.
\end{equation}
Each branch holds $(k^F)^2/4\pi$ electrons per area, so the sheet density is
\begin{equation}
n=\frac{(k_+^F)^2+(k_-^F)^2}{4\pi}=\frac{S^2+q_\alpha^2}{2\pi}.
\end{equation}
When $q_\alpha$ is much smaller than $S$, both circles lie close to $k_F=\sqrt{2\pi n}$, and $2|\alpha|k_F$ is the splitting at the Fermi level.

Symmetry has fixed the form of the splitting but says nothing about its size. Even $\alpha=0$ is compatible with it. A value requires a mechanism.

\section{Part II: Where the coefficient comes from and how large it is}

\subsection{Symbols and results carried over}

The wavevector $\mathbf k$ is measured from the zone centre, $z$ is the polar axis, and $\boldsymbol\sigma$ acts on the conduction doublet. Symmetry permits the single linear term $H_1=\alpha(k_x\sigma_y-k_y\sigma_x)$ and an in-plane splitting $2|\alpha|k_\parallel$. The cubic terms replace $\alpha$ by $\alpha+\gamma(bk_z^2-k_\parallel^2)$. The orbital part of the doublet is a $\Gamma_1$ singlet $|c\rangle$.

Symmetry has fixed the form of the linear spin splitting in wurtzite, but not its size, and even $\alpha=0$ is allowed. It remains to find a mechanism that produces the coefficient and to estimate how large it is.
